# Linear voltage rise of an IGBT during inductive turn-off

When an insulated-gate bipolar transistor (IGBT) is turned off against an inductive load, its current stays constant while its voltage climbs to the supply value. This tutorial derives the voltage $V(t)$ for a stored plasma whose density grows linearly from the emitter side. The result is a constant $dV/dt$.

## 1. Geometry, signs and premises

The lightly doped n-type drift region extends from $x=0$, its junction with the p-base on the emitter side, to $x=W$ on the collector side. Its donor density is $N_D$ and its permittivity is $\varepsilon$. The elementary charge is $q>0$.

Current flows from collector to emitter, in the direction of $-x$. All current densities $J$, $J_n$ (electrons) and $J_p$ (holes) are counted positive in that direction. Holes thus move towards the emitter side and electrons towards the collector side. The field strength $E$ is also counted positive along $-x$.

The premises are:

1. The load inductance is large enough to hold $J$ constant until $V$ reaches the supply voltage $V_{dc}$.
2. At $t=0$ the MOS channel is off, so no electrons enter the drift region at $x=0$.
3. At $t=0$ the drift region holds a quasi-neutral plasma with hole density
$$p(x)=p_0\,\frac{x}{W}.$$
4. For $t>0$ a space-charge layer occupies $0<x<w(t)$, with $w<W$. It contains no electrons, and its holes move at the saturated velocity $v_p$.
5. Recombination, thermal generation and impact ionization are left out.
6. $V$ is the voltage across the space-charge layer. The voltage drops elsewhere are left out.
7. The plasma density at the layer edge is much larger than $N_D$ and than the hole density in the layer.
8. Mobilities in the plasma are constant. Diffusion in the plasma is first left out, then restored in Section 6.

## 2. Voltage across the space-charge layer

Holes carrying the current $J$ at velocity $v_p$ have the density

$$p_{sc}=\frac{J}{q v_p}.$$

These holes are positive, as are the ionized donors, so the two densities add:

$$N=N_D+\frac{J}{q v_p}.$$

With $E$ counted along $-x$, Poisson's equation reads

$$\frac{dE}{dx}=-\frac{qN}{\varepsilon}.$$

The field in the plasma is set to zero in this equation's boundary condition, $E(w)=0$. Integration gives

$$E(x)=\frac{qN}{\varepsilon}(w-x),\qquad V=\int_0^w E\,dx=\frac{qN w^2}{2\varepsilon}. \tag{1}$$

The voltage is proportional to the square of the layer width. The remaining task is to find $w(t)$.

## 3. Charge balance at the moving edge

Let the edge advance by $dw$ during $dt$, and write $p_w=p_0w/W$ for the plasma density just ahead of it. Consider the strip of thickness $dw$ that changes from plasma to space charge.

**Electrons.** Quasi-neutrality gives the strip an initial electron density $p_w+N_D$. At the end it holds no electrons. None can cross the space-charge layer, so all of them leave into the plasma, where they form the electron current $J_n$:

$$q\,(p_w+N_D)\,\frac{dw}{dt}=J_n. \tag{2}$$

**Holes.** The hole density in the strip falls from $p_w$ to $p_{sc}$. Holes arrive from the plasma as $J_p$ and leave through the layer as $J_{p,sc}$:

$$q\,(p_w-p_{sc})\,\frac{dw}{dt}=J_{p,sc}-J_p. \tag{3}$$

Subtracting (3) from (2) and using $J_n+J_p=J$ in the plasma gives

$$J_{p,sc}=J-qN\,\frac{dw}{dt}. \tag{4}$$

By (1), $qN\,dw/dt=\varepsilon\,\partial E/\partial t$ for constant $N$. The last term of (4) is therefore the displacement current in the layer, and the two balances agree with a constant total current.

From (2), the displacement current is the fraction $(J_n/J)\,N/(p_w+N_D)$ of the total. Premise 7 makes this fraction small, which justifies $p_{sc}=J/(qv_p)$ in Section 2. The same premise reduces (2) to

$$q\,p_w\,\frac{dw}{dt}=J_x, \tag{5}$$

where $J_x$ denotes the current that removes the stored charge.

### Which current is $J_x$?

**Moving-boundary balance.** Equation (2) identifies $J_x$ as the electron current in the plasma. Without diffusion, electrons and holes of equal density drift in the same field, so they share the current in the ratio of their mobilities. With $b=\mu_n/\mu_p$,

$$J_x=J_n=\frac{b}{1+b}\,J. \tag{6}$$

This current does not depend on $x$. The electron continuity equation then gives $\partial p/\partial t=0$ ahead of the edge, so the plasma there keeps its initial profile. This is why $p_w=p_0w/W$ may be used at later times.

**Simplest sweep-out model.** Here the whole current is attributed to holes released by the moving edge, and the hole supply $J_p$ from the plasma is dropped. Then $J_x=J$, which is the limit of (6) for $b\to\infty$. For finite $b$, (5) gives this model an edge speed at a given width $w$ that is larger than that from (6) by the factor $(1+b)/b$.

## 4. Width and voltage as functions of time

Insert the linear profile into (5):

$$\frac{q p_0}{W}\,w\,\frac{dw}{dt}=J_x.$$

Since $w\,dw/dt=\tfrac12\,d(w^2)/dt$ and $w(0)=0$, integration yields

$$w(t)=\sqrt{\frac{2WJ_xt}{q p_0}}. \tag{7}$$

Substitution into (1) cancels the square root and the factor $q/2$:

$$\boxed{V(t)=\left(N_D+\frac{J}{q v_p}\right)\frac{W J_x}{\varepsilon p_0}\,t} \tag{8}$$

The rate of rise is constant:

$$\frac{dV}{dt}=\left(N_D+\frac{J}{q v_p}\right)\frac{W J_x}{\varepsilon p_0}. \tag{9}$$

The linearity comes from two compensating effects. As the layer widens, each further increment of width adds more voltage, $dV/dw\propto w$. The edge meanwhile meets denser plasma and slows down, $dw/dt\propto 1/w$. The product is independent of $w$.

Equation (9) also shows how the parameters act:

- At fixed $J$, a larger plasma gradient $p_0/W$ lowers $dV/dt$ in inverse proportion.
- At fixed $p_0$ and fixed $J_x/J$, the rate contains a term proportional to $J$ from the donors and a term proportional to $J^2$ from the holes in transit.

The voltage reaches $V_{dc}$ after $t_V=V_{dc}/(dV/dt)$. The energy dissipated per area in this interval is the area of a triangle times $J$:

$$\mathcal E=\int_0^{t_V}JV\,dt=\tfrac12 J V_{dc}t_V=\frac{\varepsilon p_0V_{dc}^2}{2NW}\,\frac{J}{J_x}. \tag{10}$$

## 5. Where the dense-plasma premise applies

The linear profile vanishes at $x=0$, so premise 7 cannot hold at the very start. The plasma density $p_w$ equals $N$ at the width

$$w_c=\frac{N W}{p_0}.$$

The ratio $N/p_w$ equals $w_c/w$, so the premise requires $w\gg w_c$.

The effect of the donors on the balance can be found by keeping $N_D$ in (2). With constant $J_x$, integration gives the time needed to reach width $w$:

$$t=\frac{q}{J_x}\left(\frac{p_0w^2}{2W}+N_Dw\right)=\frac{q p_0w^2}{2WJ_x}\left(1+\frac{2N_DW}{p_0w}\right). \tag{11}$$

The relative correction in the last bracket decreases as $1/w$.

## 6. Diffusion in the plasma

The linear profile has a gradient, so diffusion contributes to the electron current. This section restores it and shows that the voltage still rises linearly, with a smaller slope.

### Current and transport equation

With $n=p$ and the sign convention of Section 1, the drift-diffusion currents are

$$J_n=q\mu_n pE-qD_n\frac{\partial p}{\partial x},\qquad J_p=q\mu_p pE+qD_p\frac{\partial p}{\partial x}.$$

Their sum is $J$, which fixes the field:

$$E=\frac{J+q(D_n-D_p)\,\partial p/\partial x}{q(\mu_n+\mu_p)p}.$$

Insert this into $J_n$ and use the Einstein relation $D_{n,p}=\mu_{n,p}k_BT/q$ for non-degenerate carriers:

$$J_n=\frac{b}{1+b}J-qD_a\frac{\partial p}{\partial x},\qquad D_a=\frac{2\mu_n\mu_p}{\mu_n+\mu_p}\,\frac{k_BT}{q}. \tag{12}$$

Electron continuity, $q\,\partial p/\partial t=-\partial J_n/\partial x$, becomes

$$\frac{\partial p}{\partial t}=D_a\frac{\partial^2p}{\partial x^2}. \tag{13}$$

### Conditions at the edge

Diffusion smooths the density step at the edge. In place of premise 7, take the limit in which $N_D$ and $p_{sc}$ are zero in the plasma equations, so that $p(w,t)=0$. The densities in the space-charge layer keep their values in (1), with $p_{sc}=J/(qv_p)$. Equation (2) then requires $J_n=0$ at the edge, and (12) gives

$$qD_a\left.\frac{\partial p}{\partial x}\right|_{w}=\frac{b}{1+b}J. \tag{14}$$

Divide this gradient by the initial gradient $p_0/W$ to form the dimensionless number

$$S=\frac{b}{1+b}\,\frac{JW}{qD_ap_0}.$$

By (12), the electron current in the initial profile is $\frac{b}{1+b}J\,(1-1/S)$. It is positive for $S>1$, which is assumed from here on.

### Similarity solution

Define

$$\operatorname{ierfc}(z)=\int_z^\infty\operatorname{erfc}(s)\,ds=\frac{e^{-z^2}}{\sqrt\pi}-z\operatorname{erfc}(z),\qquad \ell(t)=2\sqrt{D_at}.$$

The function $\ell\operatorname{ierfc}(x/\ell)$ solves (13), as does $x$. Try an edge at $w=\lambda\ell$ with constant $\lambda$ and

$$p(x,t)=\frac{p_0}{W}\left[x-\frac{\lambda\,\ell}{\operatorname{ierfc}(\lambda)}\operatorname{ierfc}\!\left(\frac{x}{\ell}\right)\right]. \tag{15}$$

This returns the initial profile for $t\to0$, approaches it far ahead of the edge, and vanishes at $x=\lambda\ell$. The collector side is thereby treated as far away: the disturbance at $x=W$ must be small. Since the derivative of $\operatorname{ierfc}$ is $-\operatorname{erfc}$, condition (14) becomes

$$1+\frac{\lambda\operatorname{erfc}(\lambda)}{\operatorname{ierfc}(\lambda)}=S. \tag{16}$$

No time appears in (16), so a constant $\lambda$ is consistent. The left side starts at 1 for $\lambda=0$. To see its growth, use

$$\int_\lambda^\infty\operatorname{ierfc}(z)\,dz=\tfrac14\left[\operatorname{erfc}(\lambda)-2\lambda\operatorname{ierfc}(\lambda)\right]>0.$$

Hence $\lambda\operatorname{erfc}(\lambda)/\operatorname{ierfc}(\lambda)>2\lambda^2$ for $\lambda>0$, and the left side of (16) is unbounded. By continuity a root exists for every $S>1$. It is unique: tail integrals of log-concave functions are log-concave, so $\operatorname{ierfc}$ is log-concave and $\operatorname{erfc}/\operatorname{ierfc}=-(\ln\operatorname{ierfc})'$ does not decrease.

### The slope with diffusion

The edge obeys $w^2=4\lambda^2D_at$, so (1) gives

$$V(t)=\frac{2qN\lambda^2D_a}{\varepsilon}\,t. \tag{17}$$

The voltage is again linear in time. Without diffusion, (7) with (6) reads $w^2=2SD_at$. The slope in (17) is therefore the slope from (9) and (6) multiplied by

$$r=\frac{2\lambda^2}{S}<1-\frac1S. \tag{18}$$

The inequality follows from $S>1+2\lambda^2$. Diffusion lowers $dV/dt$ in this model because it carries electrons back towards the edge, which opposes their removal.

## 7. Numerical illustration

Consider a model silicon IGBT of the 3300 V class, switched against $V_{dc}=$ 1800 V at 400 K. The relative permittivity is the compiled static value 11.7 (Ioffe Institute, 300 K), assumed to apply at the operating temperature. All other device parameters are assumed:

| Assumed model parameter | Value |
|---|---|
| Drift-region width $W$ | 0.04 cm |
| Donor density $N_D$ | 2 × 10¹³ cm⁻³ |
| Plasma density $p_0$ at $x=W$ | 5 × 10¹⁶ cm⁻³ |
| Current density $J$ | 50 A/cm² |
| Saturated hole velocity $v_p$ | 7 × 10⁶ cm/s |
| Electron mobility $\mu_n$ | 750 cm²/(V s) |
| Hole mobility $\mu_p$ | 250 cm²/(V s) |

**Space charge.** The holes in transit have the density $J/(qv_p)=$ 4.46 × 10¹³ cm⁻³. Together with the donors this gives $N=$ 6.46 × 10¹³ cm⁻³.

**Layer width.** Equation (1) gives $w=$ 190 µm at the supply voltage, which is less than $W$. The peak field there is $2V_{dc}/w=$ 1.90 × 10⁵ V/cm.

**Rate of rise.** The mobility ratio is $b=$ 3.00, so the plasma electron current is $J_n=$ 37.5 A/cm². For diffusion, (12) gives $D_a=$ 12.9 cm²/s and hence $S=$ 14.5. The root of (16) is $\lambda=$ 2.43, and the slope factor is $r=$ 0.816.

| Model | $dV/dt$ (kV/µs) | Rise time $t_V$ (µs) | Energy $\mathcal E$ (J/cm²) |
|---|---|---|---|
| Simplest sweep-out, $J_x=J$ | 2.49 | 0.722 | 0.0325 |
| Moving boundary, $J_x=bJ/(1+b)$ | 1.87 | 0.962 | 0.0433 |
| Moving boundary with diffusion | 1.53 | 1.18 | 0.0531 |

The energies are $\tfrac12JV_{dc}t_V$ with the rise time of the same row.

**Check of the premises.** The width at which $p_w=N$ is $w_c=$ 0.517 µm. At $w=10\,w_c$, where $N/p_w$ has fallen to one tenth, the voltage is 1.33 V. At the supply voltage $N/p_w$ is 0.00272, and keeping the donors in (11) lengthens the rise time by the fraction 0.00169. These figures refer to the drift model of Sections 3 to 5. In the diffusion solution (15), the density at $x=W$ has changed by the fraction 2 × 10⁻¹⁰ when $V$ reaches $V_{dc}$, so treating the collector side as far away is consistent with these parameters.